# Growth time of a small crystal near its critical radius: verification in Python

```python
"""Growth time of a spherical crystal with Gibbs-Thomson-limited speed.

Result under test: if dr/dt = v (1 - rc/r), growth from r0 > rc to R takes
    t = (R - r0)/v + (rc/v) ln[(R - rc)/(r0 - rc)].
v: flat-interface speed (1 m/s = 1 nm/ns), rc: critical radius,
r0, R: start and end radius.  Internal units: nm, ns, eV, K.
The program also sizes effects that this growth law leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

v, rc, r0, R = 1.0, 1.0, 1.1, 10.0


def growth_time(start, end, crit=rc):
    """Derived formula, in ns."""
    return (end - start) / v + crit / v * np.log((end - crit) / (start - crit))


def speed(r):
    return v * (1 - rc / r)


def time_by_quadrature(speed_law, start, end):
    return quad(lambda r: 1 / speed_law(r), start, end,
                epsabs=1e-9, epsrel=1e-9, limit=300)[0]


# ---- growth time: formula against quadrature and an ODE solver ----
t_total = growth_time(r0, R)
t_flat = (R - r0) / v
delay = t_total - t_flat
t_quad = time_by_quadrature(speed, r0, R)
assert abs(t_quad - t_total) < 1e-7


def reached_end(t, y):
    return y[0] - R


reached_end.terminal = True


def integrate(start, duration, events=None):
    return solve_ivp(lambda t, y: [speed(y[0])], (0, duration), [start],
                     rtol=1e-10, atol=1e-12, events=events)


t_ode = integrate(r0, 50, reached_end).t_events[0][0]
assert abs(t_ode - t_total) < 1e-6
assert round(t_total, 1) == 13.4 and round(t_flat, 1) == 8.9

# ---- behaviour near the critical radius ----
excess_ratio = (integrate(rc + 0.001, rc / v).y[0, -1] - rc) / 0.001
assert abs(excess_ratio / np.e - 1) < 0.01
r_shrunk = integrate(0.9, 0.5).y[0, -1]
assert r_shrunk < 0.9
t_close = growth_time(1.01, R)
assert abs(time_by_quadrature(speed, 1.01, R) - t_close) < 1e-6
delay_to_2 = time_by_quadrature(speed, r0, 2.0) - (2.0 - r0) / v
t_to_20 = growth_time(r0, 20.0)
delay_to_20 = t_to_20 - (20.0 - r0) / v
assert delay_to_20 > delay
t_larger_rc = growth_time(r0, R, 1.05)

# ---- cluster free energy, with round model parameters ----
T, T_melt = 750.0, 900.0
gamma_SI, omega = 0.06, 0.03            # J/m^2, nm^3
kappa, heat_cap, E_act = 0.3, 1.5e6, 0.5  # W/(m K), J/(m^3 K), eV
kB = const.k / const.e                 # eV/K
gamma = gamma_SI / const.e * 1e-18     # eV/nm^2
g = 2 * gamma / rc                     # eV/nm^3
x = omega * g / (kB * T)


def cluster_energy(r):
    return 4 * np.pi * r**2 * gamma - 4 / 3 * np.pi * r**3 * g


def radius(n):
    return (3 * n * omega / (4 * np.pi)) ** (1 / 3)


top = minimize_scalar(lambda r: -cluster_energy(r), bounds=(0.3, 1.4),
                      method="bounded", options={"xatol": 1e-9})
assert abs(top.x - rc) < 1e-5
barrier = cluster_energy(top.x)
for n in (80.0, 300.0, 5000.0):
    step = 0.01
    drive = -(cluster_energy(radius(n + step))
              - cluster_energy(radius(n - step))) / (2 * step)
    assert abs(drive - omega * g * (1 - rc / radius(n))) < 1e-6

# ---- saturating kinetics ----


def saturating_speed(r, strength):
    return v * np.expm1(-strength * (1 - rc / r)) / np.expm1(-strength)


t_sat = time_by_quadrature(lambda r: saturating_speed(r, x), r0, R)
t_weak = time_by_quadrature(lambda r: saturating_speed(r, 1e-4), r0, R)
assert abs(t_weak - t_total) < 1e-3

# ---- fluctuations: atoms attach and detach one at a time ----
n_start = int(round(4 / 3 * np.pi * r0**3 / omega))
n_end = int(round(4 / 3 * np.pi * R**3 / omega))
sizes = np.arange(1, n_end)
radii = radius(sizes)
attach = 4 * np.pi * radii**2 / omega * v / (-np.expm1(-x))
detach = attach * np.exp(-x * (1 - rc / radii))
p_up = attach / (attach + detach)
p_down = 1 - p_up
bands = np.zeros((3, len(sizes)))
bands[0, 1:] = -p_up[:-1]
bands[1] = 1
bands[2, :-1] = -p_down[1:]
source = np.zeros(len(sizes))
source[-1] = p_up[-1]
survive = solve_banded((1, 1), bands, source)
weighted_time = solve_banded((1, 1), bands, survive / (attach + detach))
p_survive = survive[n_start - 1]
t_noise = weighted_time[n_start - 1] / p_survive

# same quantities from products of rate ratios and a recursion
log_ratio = np.concatenate(([0.0], np.cumsum(np.log(detach / attach))))
h = np.concatenate(([0.0], np.cumsum(np.exp(log_ratio))))
h /= h[-1]
up = attach * h[2:] / h[1:-1]
down = detach * h[:-2] / h[1:-1]
step_time, t_recursion = 0.0, 0.0
for i in range(len(sizes)):
    step_time = (1 + down[i] * step_time) / up[i]
    if sizes[i] >= n_start:
        t_recursion += step_time
assert abs(h[n_start] - p_survive) < 1e-6
assert abs(t_recursion / t_noise - 1) < 1e-5

# random walks; a crystal of 500 atoms practically never dissolves
assert survive[499] > 0.99999
rng = np.random.default_rng(7)
walkers = np.full(4000, n_start)
n_walkers, grown = len(walkers), 0
while len(walkers):
    rises = rng.random(len(walkers)) < p_up[walkers - 1]
    walkers = walkers + np.where(rises, 1, -1)
    grown += np.count_nonzero(walkers >= 500)
    walkers = walkers[(walkers > 0) & (walkers < 500)]
p_walk = grown / n_walkers
assert abs(p_walk - p_survive) < 0.025  # over four standard errors

# far above the critical size the atomic rates give the smooth growth law
n_far = int(round(4 / 3 * np.pi * 3.0**3 / omega))
t_far = weighted_time[n_far - 1] / survive[n_far - 1]
t_far_smooth = time_by_quadrature(lambda r: saturating_speed(r, x),
                                  radius(n_far), radius(n_end))
assert abs(t_far / t_far_smooth - 1) < 0.005

# ---- latent heat carried away by steady conduction ----
undercooling = T_melt - T
latent = g * const.e * 1e27 * T_melt / undercooling   # J/m^3


def warming(u, r):
    """Interface warming in K; u in nm/ns (= m/s), r in nm."""
    return latent * u * r * 1e-9 / kappa


flux_integral = quad(lambda s: latent * 1.0 * (R / s)**2 / kappa * 1e-9,
                     R, np.inf)[0]
assert abs(flux_integral / warming(1.0, R) - 1) < 1e-6


def heated_speed(r, activation):
    def mismatch(u):
        rise = warming(u, r)
        jumps = np.exp(activation / kB * (1 / T - 1 / (T + rise)))
        return v * jumps * (1 - rise / undercooling - rc / r) - u
    u_max = undercooling * (1 - rc / r) / warming(1.0, r)
    return brentq(mismatch, 0, u_max, xtol=1e-13)


t_heat_drive = time_by_quadrature(lambda r: heated_speed(r, 0.0), r0, R)
t_heat_both = time_by_quadrature(lambda r: heated_speed(r, E_act), r0, R)
a = v * latent * 1e-9 / (kappa * undercooling)
extra = a / v * ((R**2 - r0**2) / 2 + rc * (R - r0)
                 + rc**2 * np.log((R - rc) / (r0 - rc)))
assert abs(t_heat_drive - t_total - extra) < 1e-5
rise_end = warming(heated_speed(R, E_act), R)
settling = (R * 1e-9)**2 * heat_cap / kappa * 1e9

# ---- output ----
print(f"flat-interface speed v: {v:.1f} m/s")
print(f"critical radius: {rc:.1f} nm")
print(f"start and end radius: {r0:.1f} nm, {R:.1f} nm")
print(f"time at flat-interface speed: {t_flat:.2f} ns")
print(f"logarithm ln[(R-r*)/(r0-r*)]: {np.log((R-rc)/(r0-rc)):.3f}")
print(f"logarithmic delay: {delay:.2f} ns")
print(f"growth time, formula: {t_total:.3f} ns")
print(f"growth time, quadrature: {t_quad:.3f} ns")
print(f"growth time, ODE solver: {t_ode:.3f} ns")
print(f"ratio to flat-interface time: {t_total/t_flat:.3f}")
print(f"mean speed: {(R-r0)/t_total:.3f} m/s")
print(f"speed at start, at end: {speed(r0):.4f}, {speed(R):.3f} m/s")
print(f"delay collected by 2 nm: {delay_to_2:.2f} ns")
print(f"share of delay collected by 2 nm: {100*delay_to_2/delay:.0f} %")
print(f"excess radius factor in 1 ns near r*: {excess_ratio:.3f}")
print(f"radius 0.5 ns after start at 0.9 nm: {r_shrunk:.3f} nm")
print(f"growth time from 1.01 nm to 10 nm: {t_close:.2f} ns")
print(f"growth time from 1.1 nm to 20 nm: {t_to_20:.2f} ns")
print(f"delay for growth to 20 nm: {delay_to_20:.2f} ns")
print(f"growth time if r* is 1.05 nm: {t_larger_rc:.2f} ns")
print(f"temperature, melting point: {T:.0f} K, {T_melt:.0f} K")
print(f"interface energy: {gamma_SI:.2f} J/m^2")
print(f"atomic volume: {omega:.2f} nm^3")
print(f"driving free energy: {g:.3f} eV/nm^3")
print(f"driving energy per atom: {omega*g:.4f} eV")
print(f"thermal energy kT: {kB*T:.4f} eV")
print(f"driving energy per atom over kT: {x:.3f}")
print(f"growth time, saturating kinetics: {t_sat:.2f} ns")
print(f"nucleation barrier: {barrier:.2f} eV")
print(f"nucleation barrier over kT: {barrier/(kB*T):.1f}")
print(f"atoms at start, at end: {n_start}, {n_end}")
print(f"chance to dissolve from start: {100*(1-p_survive):.1f} %")
print(f"same chance from random walks: {100*(1-p_walk):.1f} %")
print(f"mean time of survivors, saturating: {t_noise:.2f} ns")
print(f"thermal conductivity: {kappa:.1f} W/(m K)")
print(f"heat capacity: {heat_cap/1e6:.1f} MJ/(m^3 K)")
print(f"activation energy of jumps: {E_act:.1f} eV")
print(f"latent heat: {latent/1e6:.0f} MJ/m^3")
print(f"interface warming at 10 nm: {rise_end:.1f} K")
print(f"heat settling time at 10 nm: {settling:.2f} ns")
print(f"growth time, heat lowers drive only: {t_heat_drive:.2f} ns")
print(f"growth time, heat also speeds jumps: {t_heat_both:.2f} ns")
print("every check passed")
```

Running it gives:

```
flat-interface speed v: 1.0 m/s
critical radius: 1.0 nm
start and end radius: 1.1 nm, 10.0 nm
time at flat-interface speed: 8.90 ns
logarithm ln[(R-r*)/(r0-r*)]: 4.500
logarithmic delay: 4.50 ns
growth time, formula: 13.400 ns
growth time, quadrature: 13.400 ns
growth time, ODE solver: 13.400 ns
ratio to flat-interface time: 1.506
mean speed: 0.664 m/s
speed at start, at end: 0.0909, 0.900 m/s
delay collected by 2 nm: 2.30 ns
share of delay collected by 2 nm: 51 %
excess radius factor in 1 ns near r*: 2.714
radius 0.5 ns after start at 0.9 nm: 0.822 nm
growth time from 1.01 nm to 10 nm: 15.79 ns
growth time from 1.1 nm to 20 nm: 24.15 ns
delay for growth to 20 nm: 5.25 ns
growth time if r* is 1.05 nm: 14.35 ns
temperature, melting point: 750 K, 900 K
interface energy: 0.06 J/m^2
atomic volume: 0.03 nm^3
driving free energy: 0.749 eV/nm^3
driving energy per atom: 0.0225 eV
thermal energy kT: 0.0646 eV
driving energy per atom over kT: 0.348
growth time, saturating kinetics: 12.68 ns
nucleation barrier: 1.57 eV
nucleation barrier over kT: 24.3
atoms at start, at end: 186, 139626
chance to dissolve from start: 12.6 %
same chance from random walks: 12.4 %
mean time of survivors, saturating: 12.79 ns
thermal conductivity: 0.3 W/(m K)
heat capacity: 1.5 MJ/(m^3 K)
activation energy of jumps: 0.5 eV
latent heat: 720 MJ/m^3
interface warming at 10 nm: 22.6 K
heat settling time at 10 nm: 0.50 ns
growth time, heat lowers drive only: 14.40 ns
growth time, heat also speeds jumps: 13.26 ns
every check passed
```
